# The CASSCF Orbital Gradient from the Generalized Fock Matrix, part 1

(Sections cited here and not found follow in the second part.)

## First half: from orbital rotations to the generalized Fock matrix

### The two sets of variables

When a covalent bond is stretched so that each fragment keeps one electron of the pair, its bonding and antibonding orbitals approach each other in energy, and a single closed-shell determinant no longer describes the electrons in them. A complete-active-space wave function gives those electrons every distribution over a small set of active orbitals that is compatible with the chosen spin and symmetry. This leaves a second question: which orbitals should be inactive, active and virtual? Orbitals taken from an earlier calculation were shaped by a different electron distribution. The complete-active-space self-consistent-field method, CASSCF, therefore varies the orbitals together with the configuration-interaction (CI) coefficients. An implementation needs the slope of the energy with respect to every orbital rotation, with a definite sign and factor.

Let $\phi_p$ be real orthonormal spatial orbitals, and let $a^\dagger_{p\sigma}$ create an electron of spin $\sigma$ in $\phi_p$. The spin-summed excitation operator is

$$E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma}.$$

The Hamiltonian is spin-free, with real integrals $h_{pq}$ and $g_{pqrs}=(pq|rs)$. In the second symbol, $p$ and $q$ belong to one electron, $r$ and $s$ to the other. The integrals satisfy $h_{pq}=h_{qp}$ and

$$g_{pqrs}=g_{qprs}=g_{pqsr}=g_{rspq}.$$

The Hamiltonian is

$$H=\sum_{pq}h_{pq}E_{pq}+\frac12\sum_{pqrs}g_{pqrs}\,e_{pqrs},$$

$$e_{pqrs}=\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma}.$$

A constant nuclear repulsion can be added to the energy. It does not depend on the orbitals and so does not enter the gradient.

For calculations with explicit operators, $e_{pqrs}$ is best written in terms of excitation operators. The anticommutator $a_{q\sigma}a^\dagger_{r\tau}=\delta_{qr}\delta_{\sigma\tau}-a^\dagger_{r\tau}a_{q\sigma}$ gives

$$E_{pq}E_{rs}=\delta_{qr}E_{ps}-\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{q\sigma}a_{s\tau}.$$

Exchanging the two annihilators changes the sign of the last term, so

$$e_{pqrs}=E_{pq}E_{rs}-\delta_{qr}E_{ps}.$$

The subtraction removes the interaction of an electron with itself.

### Why an exponential is used

Orbital coefficients cannot be varied independently, because the orbitals must stay orthonormal. An antisymmetric matrix removes this constraint. Let $\kappa$ be real with $\kappa_{pq}=-\kappa_{qp}$, and set

$$U=\exp(-\kappa).$$

Then $U^T=\exp(-\kappa^T)=\exp(\kappa)=U^{-1}$, so $U$ is orthogonal for every choice of the numbers $\kappa_{pq}$ with $p>q$. These numbers are the independent parameters. If the columns of $C$ hold the orbital coefficients, the new orbitals are

$$C(\kappa)=C\exp(-\kappa),\qquad \tilde\phi_p=\sum_r\phi_rU_{rp}.$$

The corresponding operator in the space of many-electron states is

$$\hat\kappa=\sum_{pq}\kappa_{pq}E_{pq}=\sum_{p>q}\kappa_{pq}(E_{pq}-E_{qp}).$$

The second form follows by pairing each term with its transpose. Since $E_{pq}^\dagger=E_{qp}$, we have $\hat\kappa^\dagger=-\hat\kappa$, and $e^{-\hat\kappa}$ is unitary.

It remains to show that $e^{-\hat\kappa}$ performs the same rotation as the matrix $U$. The anticommutation rules give

$$[E_{pq},a^\dagger_{r\sigma}]=\delta_{qr}a^\dagger_{p\sigma},$$

and therefore

$$[\hat\kappa,a^\dagger_{p\sigma}]=\sum_r\kappa_{rp}a^\dagger_{r\sigma}.$$

Define $X_p(\lambda)=e^{-\lambda\hat\kappa}a^\dagger_{p\sigma}e^{\lambda\hat\kappa}$. Differentiation yields

$$\frac{dX_p}{d\lambda}=-e^{-\lambda\hat\kappa}[\hat\kappa,a^\dagger_{p\sigma}]e^{\lambda\hat\kappa}=-\sum_rX_r(\lambda)\kappa_{rp}.$$

With the $X_p$ collected in a row $X$, this reads $dX/d\lambda=-X\kappa$. Its solution at $\lambda=1$ is

$$e^{-\hat\kappa}a^\dagger_{p\sigma}e^{\hat\kappa}=\sum_ra^\dagger_{r\sigma}[\exp(-\kappa)]_{rp}.$$

These are the creation operators of the orbitals $\tilde\phi_p$. The vacuum is unchanged, because every $E_{pq}$ annihilates it. When $e^{-\hat\kappa}$ acts on a determinant, it consequently replaces each orbital by its rotated partner. When it acts on a CI expansion, it keeps the coefficients and rotates the orbitals.

### The energy as a function of the rotation

Let $|0\rangle$ be a real normalized state, meaning that its determinant coefficients are real. At fixed CI coefficients the energy is

$$E(\kappa)=\langle0|e^{\hat\kappa}He^{-\hat\kappa}|0\rangle.$$

To first order in $\kappa$,

$$(1+\hat\kappa)H(1-\hat\kappa)=H+[\hat\kappa,H]+O(\kappa^2),$$

and the derivative with respect to one independent parameter is

$$\left.\frac{\partial E}{\partial\kappa_{pq}}\right|_0=\langle0|[E_{pq}-E_{qp},H]|0\rangle,\qquad p>q.$$

This expression has a direct meaning. A small rotation adds $-\kappa_{pq}(E_{pq}-E_{qp})|0\rangle$ to the state. The slope vanishes when the Hamiltonian does not couple the state to this addition.

A working formula requires the commutator in terms of integrals and densities. Define

$$D_{pq}=\langle0|E_{pq}|0\rangle,\qquad d_{pqrs}=\langle0|e_{pqrs}|0\rangle.$$

The diagonal element $D_{pp}$ is the number of electrons in orbital $p$. The matrix $d$ is normalized so that the interaction energy contains an explicit factor $\frac12$.

The energy of the rotated state can be calculated with the old densities and new integrals. Let $\tilde E_{pq}=e^{-\hat\kappa}E_{pq}e^{\hat\kappa}$. The transformation of the creation operators and its adjoint give $\tilde E_{pq}=\sum_{rs}U_{rp}U_{sq}E_{rs}$. Define

$$\tilde h_{pq}=\sum_{rs}U_{rp}U_{sq}h_{rs}.$$

In matrix form $\tilde h=U^ThU$, so $U\tilde hU^T=h$ and

$$\sum_{pq}\tilde h_{pq}\tilde E_{pq}=\sum_{rs}(U\tilde hU^T)_{rs}E_{rs}=\sum_{rs}h_{rs}E_{rs}.$$

The same argument with four factors of $U$ applies to the interaction. The operator $H$ is thus unchanged when both its integrals and its excitation operators refer to the new orbitals. Applying $e^{\hat\kappa}$ on the left and $e^{-\hat\kappa}$ on the right returns the operators to their old form but leaves the new integrals. Hence, at any finite $\kappa$,

$$E(\kappa)=\sum_{pq}D_{pq}\tilde h_{pq}+\frac12\sum_{pqrs}d_{pqrs}\tilde g_{pqrs}.$$

### Symmetries of the densities

For a real state, an expectation value equals that of the adjoint operator. This gives $D_{pq}=D_{qp}$. It also gives

$$d_{pqrs}=d_{qpsr},$$

because the adjoint of $a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma}$ is $a^\dagger_{q\sigma}a^\dagger_{s\tau}a_{r\tau}a_{p\sigma}$. Exchanging the two creators and the two annihilators produces two minus signs, so

$$d_{pqrs}=d_{rspq}.$$

The integrals have a further symmetry, the exchange of $p$ and $q$ alone. The density $d$ need not have it, and the derivation does not use it.

### First-order change of the integrals

For a small rotation, $U_{rp}=\delta_{rp}-\kappa_{rp}+O(\kappa^2)$. The one-electron integrals change by

$$\delta h_{pq}=-\sum_m\kappa_{mp}h_{mq}-\sum_m\kappa_{mq}h_{pm}.$$

After contraction with $D_{pq}$, the second term is

$$-\sum_{pqm}D_{pq}\kappa_{mq}h_{pm}=-\sum_{pqm}D_{qp}\kappa_{mp}h_{qm}.$$

Here $p$ and $q$ were renamed. The symmetries of $D$ and $h$ make this equal to the first term, and therefore

$$\delta E_1=-2\sum_{mp}\kappa_{mp}\sum_qD_{pq}h_{mq}.$$

The interaction integrals change by four terms, one for each index:

$$\delta g_{pqrs}=-\sum_m\left(\kappa_{mp}g_{mqrs}+\kappa_{mq}g_{pmrs}+\kappa_{mr}g_{pqms}+\kappa_{ms}g_{pqrm}\right).$$

Let $T_1,\ldots,T_4$ be the contractions of $d_{pqrs}$ with the four terms in parentheses. The first is

$$T_1=\sum_{pqrsm}d_{pqrs}\kappa_{mp}g_{mqrs}.$$

In $T_2$, exchange the names $p,q$ and also the names $r,s$:

$$T_2=\sum_{pqrsm}d_{qpsr}\kappa_{mp}g_{qmsr}=T_1.$$

The last equality uses $d_{qpsr}=d_{pqrs}$ and $g_{qmsr}=g_{mqrs}$. In $T_3$, exchange the pair $p,q$ with the pair $r,s$:

$$T_3=\sum_{pqrsm}d_{rspq}\kappa_{mp}g_{rsmq}=T_1.$$

The same exchange of pairs in $T_4$ gives

$$T_4=\sum_{pqrsm}d_{rspq}\kappa_{mq}g_{rspm}=T_2=T_1.$$

All four contributions are equal. With the factor $\frac12$ in the energy,

$$\delta E_2=\frac12(-4T_1)=-2\sum_{mp}\kappa_{mp}\sum_{qrs}d_{pqrs}g_{mqrs}.$$

### The gradient and its factor

The two changes contain the same rotation parameter. Their remaining factors define the generalized Fock matrix:

$$F_{pm}=\sum_qD_{pq}h_{mq}+\sum_{qrs}d_{pqrs}g_{mqrs}.$$

The first index of $F$ belongs to the density and the second to the integral. The total change is $\delta E=-2\sum_{mp}\kappa_{mp}F_{pm}$. Replacing $\kappa_{mp}$ by $-\kappa_{pm}$ and then renaming $m$ as $q$ gives

$$\delta E=2\sum_{pq}\kappa_{pq}F_{pq}.$$

Finally, the terms $(p,q)$ and $(q,p)$ are joined. Since $\kappa_{qp}=-\kappa_{pq}$,

$$\delta E=2\sum_{p>q}\kappa_{pq}(F_{pq}-F_{qp}).$$

The gradient at the current orbitals is therefore

$$\boxed{G_{pq}=\left.\frac{\partial E}{\partial\kappa_{pq}}\right|_0=2(F_{pq}-F_{qp}),\qquad p>q.}$$

In matrix form the result is $2(F-F^T)$, which is four times the antisymmetric part $\frac12(F-F^T)$.

The sign also depends on stated choices. With $C\exp(+\kappa)$ the gradient changes sign. It changes sign again if $F$ is stored with its indices reversed. If $G$ is filled as a full antisymmetric matrix, each rotation appears twice, and the first-order energy change is $\frac12\sum_{pq}G_{pq}\kappa_{pq}$.

### A limit and an energy check

Without interaction, $F=Dh$, because $h$ is symmetric. The gradient matrix becomes

$$G=2(Dh-hD).$$

It vanishes when the density matrix and the one-electron Hamiltonian commute, as expected for independent electrons. The commutator form of the derivative confirms the sign. With $[E_{pq},E_{rs}]=\delta_{qr}E_{ps}-\delta_{ps}E_{rq}$,

$$\left\langle\left[E_{pq},\sum_{rs}h_{rs}E_{rs}\right]\right\rangle=(Dh)_{pq}-(hD)_{pq}.$$

The term with $-E_{qp}$ contributes $-(Dh)_{qp}+(hD)_{qp}$. Since $(Dh)^T=hD$, this is again $(Dh)_{pq}-(hD)_{pq}$, and the total is twice the commutator.

The trace of $F$ gives a separate check on the normalization of the densities. Setting $m=p$ and summing,

$$\operatorname{tr}F=\sum_{pq}D_{pq}h_{pq}+\sum_{pqrs}d_{pqrs}g_{pqrs}.$$

The interaction appears here with factor one, while the energy contains it with factor one half. Hence

$$E=\frac12\left(\sum_{pq}D_{pq}h_{pq}+\operatorname{tr}F\right).$$

This check does not detect a transposed $F$, because transposition leaves the trace unchanged. A finite rotation of an orbital pair with nonzero gradient does detect it.

## Second half: CASSCF blocks, optimization and a worked model

### Symbols and results carried forward

The orbitals are real and orthonormal and change as $C(\kappa)=C\exp(-\kappa)$. The integrals are $h_{pq}$ and $g_{pqrs}=(pq|rs)$, and the densities are $D_{pq}=\langle E_{pq}\rangle$ and $d_{pqrs}=\langle E_{pq}E_{rs}\rangle-\delta_{qr}D_{ps}$. The first half established

$$F_{pn}=\sum_qD_{pq}h_{nq}+\sum_{qrs}d_{pqrs}g_{nqrs},\qquad G_{pq}=2(F_{pq}-F_{qp}).$$

From here on, $i,j,k,l$ denote inactive orbitals, $v,w,x,y$ active orbitals, $a,b$ virtual orbitals, and $m,n$ orbitals of any class. Inactive orbitals are doubly occupied in every determinant, and virtual orbitals are empty in every determinant.

### Densities with inactive indices

The general formula for $F$ sums over all orbitals, but most density elements of a CASSCF state are zero or follow from $D_{vw}$. In $d_{pqrs}$, positions one and three are creators, and positions two and four are annihilators. An element can be nonzero only if the creators refill the inactive orbitals that the annihilators emptied. Creators and annihilators must therefore contain equal numbers of inactive indices, and no index may be virtual.

The one-electron elements are $D_{ij}=2\delta_{ij}$, $D_{iv}=0$ and the active block $D_{vw}$. For four inactive indices, $E_{kl}|0\rangle=2\delta_{kl}|0\rangle$, so

$$d_{ijkl}=4\delta_{ij}\delta_{kl}-2\delta_{jk}\delta_{il}.$$

For one inactive and one active electron, the direct element is

$$d_{ijvw}=d_{vwij}=2\delta_{ij}D_{vw}.$$

The exchange element follows from $E_{iv}|0\rangle=0$, which holds because orbital $i$ is already full:

$$d_{wjiv}=\langle E_{wj}E_{iv}\rangle-\delta_{ij}D_{wv}=-\delta_{ij}D_{wv}.$$

The exchange of index pairs gives $d_{ivwj}=-\delta_{ij}D_{vw}$. The remaining nonzero elements are the fully active $d_{vwxy}$.

### The three rows of F

For an inactive first index, inserting these elements gives

$$F_{in}=2h_{ni}+\sum_k(4g_{nikk}-2g_{nkki})+\sum_{vw}D_{vw}(2g_{nivw}-g_{nvwi}).$$

Define the inactive and active Fock matrices

$$F^I_{mn}=h_{mn}+\sum_k(2g_{mnkk}-g_{mkkn}),$$

$$F^A_{mn}=\sum_{vw}D_{vw}\left(g_{mnvw}-\frac12g_{mvwn}\right).$$

Both are symmetric. The first describes an electron in the field of the inactive electrons. The second adds the Coulomb and exchange field of the active density. The row becomes

$$F_{in}=2(F^I_{ni}+F^A_{ni}).$$

For an active first index, the third index of $d$ is either inactive or active. The inactive case contributes $\sum_{wk}D_{vw}(2g_{nwkk}-g_{nkkw})$, which joins with $h_{nw}$ to form $F^I_{nw}$. The active case keeps the full two-particle density:

$$F_{vn}=\sum_wD_{vw}F^I_{nw}+Q_{vn},\qquad Q_{vn}=\sum_{wxy}d_{vwxy}g_{nwxy}.$$

For a virtual first index there is no density, so $F_{an}=0$.

In this form the full two-particle density is needed for active indices alone, and $Q$ needs integrals with one general and three active indices. The matrix $F^I$ can be built in the underlying basis from $P_{\lambda\sigma}=\sum_kC_{\lambda k}C_{\sigma k}$:

$$F^I_{\mu\nu}=h_{\mu\nu}+\sum_{\lambda\sigma}P_{\lambda\sigma}\left[2(\mu\nu|\lambda\sigma)-(\mu\lambda|\sigma\nu)\right].$$

It is then transformed to the orbitals. The matrix $F^A$ is built from $P^A_{\lambda\sigma}=\sum_{vw}C_{\lambda v}D_{vw}C_{\sigma w}$, without $h$ and with half the bracket: $F^A_{\mu\nu}=\sum_{\lambda\sigma}P^A_{\lambda\sigma}\left[(\mu\nu|\lambda\sigma)-\frac12(\mu\lambda|\sigma\nu)\right]$. The factor differs because $P^A$ already contains the occupations, whereas $P$ counts each doubly occupied orbital once.

The orbital gradient is now fixed in sign and factor as $G_{pq}=2(F_{pq}-F_{qp})$, and the rows of $F$ are known for inactive, active and virtual orbitals. What remains is to write the gradient for each class of rotation, to treat the relaxation of the CI coefficients and the moving origin, and to test the formulas on a four-site model.
